\section*{Comments on the drift--diffusion flux and the Einstein relation}

The comments refer to the following statement.
\begin{quote}
Singly charged ions move through a neutral gas at temperature $T$. Their charge is $q=se$, with $s=+1$ or $s=-1$. In the momentum equation the ion pressure is isothermal, and friction with the gas is described by the collision frequency $\nu_m$. The inertia is neglected: the flow changes over times much longer than $1/\nu_m$ and over lengths much longer than the mean free path and than the distance drifted in a time $1/\nu_m$. The number flux is then
\begin{equation}
\boldsymbol\Gamma=s\,\mu n\mathbf E-D\nabla n,\qquad
\mu=\frac{e}{m\nu_m},\qquad D=\frac{kT}{m\nu_m},\qquad
\frac{D}{\mu}=\frac{kT}{e}.
\label{eq:result}
\end{equation}
In particular, zero flux gives the Boltzmann relation $n\propto e^{-q\phi/kT}$.
\end{quote}
Here $e>0$ is the elementary charge, $k$ the Boltzmann constant, $m$ the ion mass, $n$ the ion density and $\mathbf E=-\nabla\phi$ the local electric field. The mobility $\mu$ is counted positive for both signs of charge. The comments below derive each part of the statement in turn.

\paragraph{1. At ``ions move through a neutral gas''.}
These words stand for five premises.
\begin{itemize}
\item[(a)] The gas is at rest, with uniform density $N$ and temperature $T$. The external force on an ion is $q\mathbf E$.
\item[(b)] Ions are neither created nor lost in the region considered.
\item[(c)] An ion collides elastically with neutrals at a rate $\nu_c$ that does not depend on the relative speed. In the centre-of-mass frame all outgoing directions are equally likely. Collisions among the ions conserve their total momentum, and momentum exchange with other charged species is left out.
\item[(d)] The ion velocities, measured from their mean $\mathbf u$, have a Maxwell distribution at the gas temperature $T$.
\item[(e)] Density and mean velocity vary slowly in time and space, in the sense made quantitative in comment 7.
\end{itemize}

\paragraph{2. At ``the momentum equation''.}
Let $f(\mathbf r,\mathbf v,t)$ be the velocity distribution, with $n=\int f\,d^3v$ and $n\mathbf u=\int\mathbf v f\,d^3v$. It obeys
\begin{equation}
\frac{\partial f}{\partial t}+\mathbf v\cdot\nabla f
+\frac{q}{m}\mathbf E\cdot\frac{\partial f}{\partial\mathbf v}=C,
\end{equation}
where $C$ is the change by collisions. Integrate over $\mathbf v$. The field term is a divergence in velocity space and vanishes because $f$ vanishes at large speed. The collision term vanishes because collisions conserve the number of ions. What remains is continuity,
\begin{equation}
\frac{\partial n}{\partial t}+\nabla\cdot(n\mathbf u)=0.
\label{eq:cont}
\end{equation}
Now multiply by $mv_i$ before integrating. Integration by parts gives $\int v_iE_j\,(\partial f/\partial v_j)\,d^3v=-nE_i$, with summation over repeated indices, so that
\begin{equation}
\frac{\partial(mnu_i)}{\partial t}
+\frac{\partial}{\partial x_j}\int m v_iv_jf\,d^3v
=qnE_i+R_i,
\label{eq:moment}
\end{equation}
where $R_i=\int mv_iC\,d^3v$ is the momentum gained from the neutrals per unit volume and time.

\paragraph{3. At ``isothermal''.}
Write $\mathbf v=\mathbf u+\mathbf w$. Since $\int\mathbf w f\,d^3v=0$, the terms linear in $\mathbf w$ drop out:
\begin{equation}
\int m v_iv_jf\,d^3v=mnu_iu_j+\int m w_iw_jf\,d^3v .
\end{equation}
For the Maxwell distribution of premise (d) the last integral is zero when $i\neq j$, because the integrand is odd. When $i=j$ it equals
\begin{equation}
n\,m\int_{-\infty}^{\infty}w^2\sqrt{\frac{m}{2\pi kT}}\;
e^{-mw^2/2kT}\,dw=nkT .
\end{equation}
The pressure is therefore isotropic, $p=nkT$. Because $T$ is uniform, its gradient is $\nabla p=kT\nabla n$. A temperature gradient would add the term $nk\nabla T$.

\paragraph{4. At ``the collision frequency $\nu_m$''.}
The frequency $\nu_m$ is defined by the friction force, $\mathbf R=-mn\nu_m\mathbf u$. It differs from the collision rate $\nu_c$, as the following count shows. Let an ion of velocity $\mathbf v$ meet a neutral of mass $M$ and velocity $\mathbf V$. The ion momentum before the collision is
\begin{equation}
m\mathbf v=m\,\frac{m\mathbf v+M\mathbf V}{m+M}
+\frac{mM}{m+M}(\mathbf v-\mathbf V).
\end{equation}
The collision leaves the first term unchanged and turns the second into a random direction, where its average is zero. The mean momentum change of the ion is thus $-\frac{mM}{m+M}(\mathbf v-\mathbf V)$. Since $\nu_c$ does not depend on the relative speed, every pair of velocities enters with the same weight. Averaging over neutrals, whose mean velocity is zero, and over ions gives
\begin{equation}
\mathbf R=-n\,\nu_c\,\frac{mM}{m+M}\,\mathbf u,
\qquad\text{hence}\qquad
\nu_m=\frac{M}{m+M}\,\nu_c .
\label{eq:num}
\end{equation}

\paragraph{5. At ``inertia''.}
With comments 3 and 4, the left side of \eqref{eq:moment} contains $\partial_t(mn\mathbf u)+\nabla\cdot(mn\mathbf u\mathbf u)$. The product rule splits this into
\begin{equation}
mn\left[\frac{\partial\mathbf u}{\partial t}+(\mathbf u\cdot\nabla)\mathbf u\right]
+m\mathbf u\left[\frac{\partial n}{\partial t}+\nabla\cdot(n\mathbf u)\right],
\end{equation}
and the second bracket is zero by \eqref{eq:cont}. The momentum equation becomes
\begin{equation}
mn\left[\frac{\partial\mathbf u}{\partial t}+(\mathbf u\cdot\nabla)\mathbf u\right]
=qn\mathbf E-kT\nabla n-mn\nu_m\mathbf u .
\label{eq:mom}
\end{equation}
Inertia means the whole left side, which has a part from change in time and a part from change along the path.

\paragraph{6. At ``times much longer than $1/\nu_m$''.}
Let $\mathbf E$ and $\nabla\ln n$ be uniform, $\mathbf E$ constant in time, and $\mathbf u$ uniform at the start. Then $\mathbf u$ stays uniform, and by \eqref{eq:cont} $\nabla\ln n$ stays constant. Equation \eqref{eq:mom} reduces to $d\mathbf u/dt=\mathbf a-\nu_m\mathbf u$ with the constant vector $\mathbf a=(q\mathbf E-kT\nabla\ln n)/m$. Its solution is
\begin{equation}
\mathbf u(t)=\frac{\mathbf a}{\nu_m}
+\left[\mathbf u(0)-\frac{\mathbf a}{\nu_m}\right]e^{-\nu_mt}.
\end{equation}
The initial velocity is forgotten in a time $1/\nu_m$. What survives is $\mathbf a/\nu_m$, the velocity obtained by setting the left side of \eqref{eq:mom} to zero.

\paragraph{7. At ``lengths much longer than the mean free path''.}
Take the velocity that balances the right side of \eqref{eq:mom},
\begin{equation}
\mathbf u=s\mu\mathbf E-D\nabla\ln n ,
\label{eq:u}
\end{equation}
and ask how large the inertia is that it leaves over. Choose a time $\tau$ and a length $L$ such that $|\partial_t\mathbf u|\le|\mathbf u|/\tau$, $|(\mathbf u\cdot\nabla)\mathbf u|\le|\mathbf u|^2/L$ and $|\nabla\ln n|\le1/L$. Define the mean free path for loss of momentum as $\lambda=\sqrt{kT/m}/\nu_m$, so that $D=\nu_m\lambda^2$. From \eqref{eq:u}, $|\mathbf u|\le\mu|\mathbf E|+D/L$, and therefore
\begin{equation}
\frac{|\text{inertia}|}{|\text{friction}|}\le
\frac{1}{\nu_m\tau}+\frac{|\mathbf u|}{\nu_mL}\le
\frac{1}{\nu_m\tau}+\frac{\mu|\mathbf E|}{\nu_mL}+\frac{\lambda^2}{L^2}.
\label{eq:bound}
\end{equation}
Premise (e) is the demand that this sum be much smaller than one. It contains three conditions: $\tau\gg1/\nu_m$, $L\gg\lambda$, and $L$ much longer than the distance $\mu|\mathbf E|/\nu_m$ drifted in one time $1/\nu_m$.

\paragraph{8. At the same place: a cloud that can be followed.}
Without a field, let a plane cloud have the density profile
\begin{equation}
n\propto\frac{1}{\sigma}\,e^{-x^2/2\sigma^2},\qquad
\sigma^2=\sigma_0^2+2Dt .
\end{equation}
Equation \eqref{eq:u} gives $u=Dx/\sigma^2$, and this pair satisfies continuity. The two parts of the inertia are
\begin{equation}
\frac{\partial u}{\partial t}=-\frac{2D^2x}{\sigma^4},\qquad
u\frac{\partial u}{\partial x}=\frac{D^2x}{\sigma^4}.
\end{equation}
Their sum, divided by $\nu_mu$, is $-D/(\nu_m\sigma^2)=-(\lambda/\sigma)^2$. The neglected term thus equals the friction in size when the cloud is one $\lambda$ wide, and its share falls as the cloud spreads.

\paragraph{9. At the two signs in the flux.}
Multiply \eqref{eq:u} by $n$ and use $n\nabla\ln n=\nabla n$. The result is
\begin{equation}
\boldsymbol\Gamma=n\mathbf u=\frac{q}{m\nu_m}\,n\mathbf E
-\frac{kT}{m\nu_m}\nabla n
=s\,\mu n\mathbf E-D\nabla n .
\end{equation}
The sign $s$ comes from the electric force and so stands at the drift term. The pressure force does not contain the charge, so diffusion runs down the density gradient for either sign.

\paragraph{10. At ``$D/\mu=kT/e$''.}
Both forces are balanced by the same friction, so $m\nu_m$ cancels in the ratio:
\begin{equation}
\frac{D}{\mu}=\frac{kT}{m\nu_m}\,\frac{m\nu_m}{e}=\frac{kT}{e}.
\end{equation}
The temperature here is the one in the ion pressure. It is the gas temperature by premise (d).

\paragraph{11. At ``zero flux gives the Boltzmann relation''.}
Set $\boldsymbol\Gamma=0$ and $\mathbf E=-\nabla\phi$. Where $n>0$, division by $Dn$ gives
\begin{equation}
\nabla\ln n=-\frac{s\mu}{D}\nabla\phi=-\frac{se}{kT}\nabla\phi,
\qquad
n=n_0\,e^{-se\phi/kT},
\end{equation}
with $n_0$ the density where $\phi=0$. Negative ions gather where the potential is high. If $\mathbf u=0$ throughout a region and at all times, inertia and friction both vanish in \eqref{eq:mom}, and the same relation follows without premise (e).

\paragraph{12. A numerical example: O$_2^-$ in dry air above a wafer.}
A positively charged silicon wafer lies in a handling station filled with dry air at 300 K and 1 atm, which contains O$_2^-$ ions of mass 32 amu. The air is modelled as a single gas with an assumed molecular mass of 29 amu. The collision rate is $\nu_c=k_cN$ with an assumed rate coefficient $k_c$ of 1200 nm$^3$/ns. The gas density $N=p_{\rm gas}/kT$ is 0.0245 nm$^{-3}$, where $p_{\rm gas}$ is the air pressure. This gives $\nu_c$ = 29.4 ns$^{-1}$ and, by \eqref{eq:num}, $\nu_m$ = 14.0 ns$^{-1}$. The coefficients of the model are
\begin{itemize}
\item $\mu$ = 2.16 cm$^2$/(V\,s),
\item $D$ = 5.59 mm$^2$/s,
\item $D/\mu$ = 25.9 mV.
\end{itemize}

Let $z$ point away from the wafer. At the place considered, assume an ion density $n$ of 100 mm$^{-3}$, a field $E_z$ of 1 V/cm, and a density rising as $dn/dz=n/L$ with $L$ = 1 mm. With $s=-1$,
\begin{equation}
\Gamma_z=-\mu nE_z-D\frac{n}{L}.
\end{equation}
Drift contributes −2.16 and diffusion −0.559 ions per mm$^2$ and ms. The total is −2.72 ions per mm$^2$ and ms. Both parts are negative, so both carry O$_2^-$ to the wafer, and drift carries more.

For the bound \eqref{eq:bound}, assume that the same $L$ meets the conditions of comment 7, together with a time $\tau$ of 1000 ns. The mean free path $\lambda$ is 20.0 nm and $1/\nu_m$ is 0.0717 ns. The inertia is then at most 0.00717 percent of the friction.

The flux at this place would vanish for $E_z=-kT/(eL)$, which is −0.259 V/cm. This field points towards the wafer and pushes the negative ions away from it, against their diffusion.